**Velocity overshoot in a short silicon channel**

The program tests the length scale L_E = v_s·τ, where v_s is the saturated drift velocity and τ the energy relaxation time, together with closed forms for the velocity and transit time of electrons that enter a uniform field cold. For v_s = 1e7 cm/s and τ = 0.3 ps, L_E is 30 nm. The program asserts that the closed forms agree with time integration of the energy balance at three fields and three lengths, and that the steady velocity agrees with a numerical root of that balance. It also asserts the late decay length, the time saved in a long channel, the high-field limit and the threshold lengths. With inertia included, it asserts that overshoot survives for silicon-like masses and disappears when momentum relaxes far more slowly than energy. At 0.1 MV/cm and 300 cm²/Vs, the output shows electrons leaving a 30 nm channel 17% above the steady velocity and crossing it 1.62 times faster than steady drift. The remaining lines size some neglected effects one at a time: a rising field strengthens the overshoot, while operation at 400 K weakens it. Enthalpy flow alone also strengthens it, but the program leaves out the electron-pressure force that accompanies this flow. In a three-dimensional electron gas without inertia, the two together reduce the exit excess at 30 nm to about 12% and the speed-up to about 1.26, so the simple model overstates the size of the effect.

## Numerical check

```python
"""Velocity overshoot in a silicon channel: the length scale is L_E = v_s*tau.

Result under test, for cold electrons entering a uniform field E:
  u(x) = 2 e^2 T/(r+T),  v = e v_s/(1+u),  T = tanh(r s/(2 e)),
  t/tau = s/(2e) + ln(cosh(r s/(2e)) + sinh(r s/(2e))/r).
Symbols: v_s saturated velocity, tau energy relaxation time, mu0 low-field
mobility, s = x/(v_s tau), e = mu0 E/v_s, r = sqrt(1+4e^2), w mean excess
energy in eV, u = mu0 w/(q v_s^2 tau), mobility mu = mu0/(1+u).
Working units: nm, ps, V (1e7 cm/s = 100 nm/ps; 1 MV/cm = 0.1 V/nm).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad, solve_ivp
from scipy.optimize import brentq

v_sat = 100.0             # nm/ps
tau = 0.3                 # ps
mu0 = 300.0 * 100.0       # nm^2/(V ps), from 300 cm2/Vs
field = 0.01              # V/nm
L_E = v_sat * tau
energy_unit = v_sat**2 * tau / mu0
e0 = mu0 * field / v_sat
charge_over_m0 = const.e / const.m_e * 1e-6     # nm^2/(V ps^2)
kT = const.k * 300.0 / const.e                  # eV


def steady_velocity(e):
    """Steady velocity in units of v_sat."""
    return 2 * e / (1 + np.sqrt(1 + 4 * e * e))


def exit_velocity(s, e):
    """Closed-form local velocity in units of v_sat."""
    r = np.sqrt(1 + 4 * e * e)
    T = np.tanh(r * s / (2 * e))
    return e / (1 + 2 * e * e * T / (r + T))


def transit_time(s, e):
    """Closed-form transit time in units of tau."""
    r = np.sqrt(1 + 4 * e * e)
    a = r * s / (2 * e)
    return s / (2 * e) + np.log(np.cosh(a) + np.sinh(a) / r)


def exit_ratio(s, e):
    return exit_velocity(s, e) / steady_velocity(e)


def speed_gain(s, e):
    """Steady-drift transit time divided by actual transit time."""
    return s / steady_velocity(e) / transit_time(s, e)


def follow(E, length, mass=None, v_start=0.0):
    """Integrate the balance equations in time until x = length.

    mass=None: momentum follows at once; otherwise inertia is kept.
    Returns transit time (ps), exit velocity and peak velocity (nm/ps).
    """
    def mobility(w):
        return mu0 / (1 + w / energy_unit)

    def rates(t, y):
        x, w = y[0], y[1]
        v = mobility(w) * E if mass is None else y[2]
        out = [v, E * v - w / tau]
        if mass is not None:
            out.append(charge_over_m0 / mass * (E - v / mobility(w)))
        return out

    def arrival(t, y):
        return y[0] - length
    arrival.terminal = True
    arrival.direction = 1
    start = [0.0, 0.0] if mass is None else [0.0, 0.0, v_start]
    sol = solve_ivp(rates, (0, 20 * length / v_sat), start,
                    method="DOP853", rtol=1e-10, atol=1e-12,
                    max_step=length / v_sat / 200, events=arrival)
    assert sol.success and len(sol.t_events[0]) == 1
    speeds = mobility(sol.y[1]) * E if mass is None else sol.y[2]
    last = sol.y_events[0][0]
    v_end = mobility(last[1]) * E if mass is None else last[2]
    return sol.t_events[0][0], v_end, np.max(speeds)


def in_space(e_profile, length_s, u_start=0.0, convection=1.0):
    """Spatial energy balance with a field profile; exit ratio and gain."""
    def rates(s, y):
        e = e_profile(s)
        u = y[0]
        return [(e - u * (1 + u) / e) / convection,
                (1 + u) / e, 1 / steady_velocity(e)]
    sol = solve_ivp(rates, (0, length_s), [u_start, 0, 0],
                    rtol=1e-9, atol=1e-11)
    assert sol.success
    u, t, t_steady = sol.y[:, -1]
    e = e_profile(length_s)
    return e / (1 + u) / steady_velocity(e), t_steady / t


# Steady velocity: numerical root of heating = energy loss.
for e in (0.1, 1.0, e0, 100.0):
    E = e * v_sat / mu0

    def net_heating(w):
        return E * E * mu0 / (1 + w / energy_unit) - w / tau
    w_root = brentq(net_heating, 0, E * E * mu0 * tau * 1.01, xtol=1e-15)
    v_root = mu0 * E / (1 + w_root / energy_unit)
    assert abs(v_root / v_sat / steady_velocity(e) - 1) < 1e-7
assert abs(steady_velocity(1e4) - 1) < 1e-3

# Closed forms against time integration, at several fields and lengths.
for E in (0.002, field, 0.03):
    for length in (5.0, 30.0, 120.0):
        e, s = mu0 * E / v_sat, length / L_E
        t_num, v_num, _ = follow(E, length)
        assert abs(v_num / v_sat / exit_velocity(s, e) - 1) < 1e-6
        assert abs(t_num / tau / transit_time(s, e) - 1) < 1e-6

# Late decay length of the excess velocity.
r0 = np.sqrt(1 + 4 * e0**2)
v_ss = v_sat * steady_velocity(e0)
excess_a = follow(field, 3 * L_E)[1] - v_ss
excess_b = follow(field, 4 * L_E)[1] - v_ss
decay_measured = L_E / np.log(excess_a / excess_b)
decay_formula = L_E * e0 / r0
assert abs(decay_measured / decay_formula - 1) < 0.01

# Time saved in a long channel.
saved_long = 10 * L_E / v_ss - follow(field, 10 * L_E)[0]
saved_formula = tau * np.log(2 * r0 / (r0 + 1))
assert abs(saved_long / saved_formula - 1) < 1e-5

# High-field limit; corrections are of relative order 1/e = 0.001.
t_high, v_high, _ = follow(1000 * v_sat / mu0, L_E)
assert abs(v_high / v_sat * np.tanh(1) - 1) < 5e-3
assert abs(t_high / tau / np.log(np.cosh(1)) - 1) < 5e-3

# Lengths at which chosen criteria are met, checked by time integration.
s_exit10 = brentq(lambda s: exit_ratio(s, e0) - 1.1, 0.01, 10)
s_gain50 = brentq(lambda s: speed_gain(s, e0) - 1.5, 0.01, 20)
s_gain10 = brentq(lambda s: speed_gain(s, e0) - 1.1, 0.01, 20)
assert abs(follow(field, s_exit10 * L_E)[1] / v_ss - 1.1) < 1e-5
for s, target in ((s_gain50, 1.5), (s_gain10, 1.1)):
    assert abs(s * L_E / v_ss / follow(field, s * L_E)[0] - target) < 1e-5

# Inertia: rough silicon masses, in units of the free-electron mass.
m_long, m_trans = 0.92, 0.19
m_cond = 3 / (1 / m_long + 2 / m_trans)
tau_m = mu0 * m_cond / charge_over_m0
v_inject = np.sqrt(2 * kT * charge_over_m0 / (np.pi * m_trans))
w_exit = energy_unit * (e0 / exit_velocity(1, e0) - 1)
mass_factor = 1 + 2 * 0.5 * w_exit       # nonparabolicity 0.5 per eV
entry_drift_energy = 0.5 * m_cond * (mu0 * field)**2 / charge_over_m0
inertia_cases = [
    ("from rest", m_cond, 0.0),
    ("from injection speed", m_cond, v_inject),
    ("from rest, transverse mass", m_trans, 0.0),
    ("from rest, nonparabolic", m_cond * mass_factor, 0.0)]
inertia_results = []
for name, mass, v_start in inertia_cases:
    t, v, peak = follow(field, L_E, mass, v_start)
    inertia_results.append((name, v / v_ss, L_E / v_ss / t, peak / v_ss))
    assert v / v_ss > 1.1 and L_E / v_ss / t > 1.1

# Momentum relaxation far slower than energy relaxation: no overshoot.
slow_mass = m_cond * 100 * tau / tau_m
_, v_slow, peak_slow = follow(field, 5000.0, slow_mass)
assert abs(v_slow / v_ss - 1) < 1e-3 and peak_slow / v_ss < 1.001
assert inertia_results[0][3] > 1.2

# Enthalpy flow alone, without the pressure force that accompanies it,
# stretches the length by 5/3 in a three-dimensional gas.
enthalpy = in_space(lambda s: e0, 1.0, convection=5 / 3)
assert abs(enthalpy[0] / exit_ratio(0.6, e0) - 1) < 1e-6
assert abs(enthalpy[1] / speed_gain(0.6, e0) - 1) < 1e-6

# Field rising from half to one and a half times its mean.
ramp = in_space(lambda s: e0 * (0.5 + s), 1.0)

# Degenerate inversion layer: lowest twofold ladder, 5e12 electrons/cm2.
sheet_density = 5e16                                        # m^-2
dos = 2 * m_trans * const.m_e / (np.pi * const.hbar**2) * const.e
fill = sheet_density / (dos * kT)
eta = np.log(np.expm1(fill))
mean_energy = kT * quad(lambda z: z / (1 + np.exp(z - eta)), 0, 60)[0] / fill
degenerate = in_space(lambda s: e0, 1.0, (mean_energy - kT) / energy_unit)

# Operation at 400 K: rough empirical trends for velocity and mobility.
v_factor = (1 + 0.8 * np.exp(300 / 600)) / (1 + 0.8 * np.exp(400 / 600))
mu_factor = (300 / 400)**1.5
L_hot = L_E * v_factor
e_hot = e0 * mu_factor / v_factor

# Source-to-drain tunnelling through a 0.3 eV barrier as long as L_E.
kappa = np.sqrt(2 * m_trans * const.m_e * 0.3 * const.e) / const.hbar
log_tunnel = -2 * kappa * L_E * 1e-9 / np.log(10)
gap = 1.12                                                  # eV, rough

print(f"saturated velocity: {v_sat/10:.1f} x 1e6 cm/s")
print(f"energy relaxation time: {tau:.2f} ps")
print(f"length scale L_E: {L_E:.1f} nm = {L_E*1e-7:.1e} cm")
print(f"low-field mobility: {mu0/100:.0f} cm2/Vs")
print(f"field: {field*10:.2f} MV/cm")
print(f"reduced field e: {e0:.3f}; r: {r0:.3f}")
print(f"energy unit q v_s^2 tau/mu0: {energy_unit:.3f} eV")
print(f"steady velocity: {v_ss/10:.2f} x 1e6 cm/s")
print(f"mean excess energy at exit, L=L_E: {w_exit:.3f} eV")
print(f"steady excess energy: {field*v_ss*tau:.3f} eV")
print("L (nm), exit v (1e6 cm/s), exit v/steady, transit (ps), gain:")
for length in (15.0, 30.0, 60.0, 120.0, 240.0):
    s = length / L_E
    print(f"  {length:.0f}, {exit_velocity(s, e0)*v_sat/10:.2f}, "
          f"{exit_ratio(s, e0):.3f}, {transit_time(s, e0)*tau:.3f}, "
          f"{speed_gain(s, e0):.3f}")
print(f"steady-drift transit time, L=L_E: {L_E/v_ss:.3f} ps")
print(f"decay length, formula: {decay_formula:.2f} nm")
print(f"decay length, integrated: {decay_measured:.2f} nm")
print(f"time saved, long channel: {saved_formula:.3f} ps")
print(f"length for 10% exit excess: {s_exit10*L_E:.1f} nm")
print(f"length for transit gain 1.5: {s_gain50*L_E:.1f} nm")
print(f"length for transit gain 1.1: {s_gain10*L_E:.1f} nm")
print(f"high-field limit at L_E, exit v/v_s: {1/np.tanh(1):.3f}")
print(f"high-field limit at L_E, t/tau: {np.log(np.cosh(1)):.3f}")
print("Neglected effects at L=L_E (exit v/steady, transit gain):")
print(f"  main model: {exit_ratio(1, e0):.3f}, {speed_gain(1, e0):.3f}")
for name, ratio, gain, peak in inertia_results:
    print(f"  inertia {name}: {ratio:.3f}, {gain:.3f}")
print(f"  enthalpy flow without pressure: {enthalpy[0]:.3f}, {enthalpy[1]:.3f}")
print(f"  rising field: {ramp[0]:.3f}, {ramp[1]:.3f}")
print(f"  degeneracy: {degenerate[0]:.3f}, {degenerate[1]:.3f}")
print(f"  400 K: {exit_ratio(L_E/L_hot, e_hot):.3f}, "
      f"{speed_gain(L_E/L_hot, e_hot):.3f}")
print(f"stretched length 5/3 L_E: {5/3*L_E:.1f} nm")
print(f"L_E at 400 K, tau unchanged: {L_hot:.1f} nm")
print(f"conductivity mass: {m_cond:.3f} m0; transverse: {m_trans:.2f} m0")
print(f"low-field momentum relaxation time: {tau_m:.4f} ps")
print(f"peak v/steady with inertia, from rest: {inertia_results[0][3]:.3f}")
print(f"peak v/steady, tau_m = 100 tau: {peak_slow/v_ss:.4f}")
print(f"entry velocity without inertia: {mu0*field/10:.1f} x 1e6 cm/s")
print(f"drift energy this would need: {entry_drift_energy:.3f} eV")
print(f"thermal injection velocity, nondegenerate: {v_inject/10:.1f} x 1e6 cm/s")
print(f"nonparabolic mass factor at exit: {mass_factor:.2f}")
print(f"sheet density: {sheet_density*1e-4:.1e} cm^-2")
print(f"mean in-plane energy: {mean_energy:.4f} eV; kT: {kT:.4f} eV")
print(f"log10 tunnelling exponential factor, 0.3 eV: {log_tunnel:.0f}")
print(f"voltage drop over L_E: {field*L_E:.2f} V; gap: {gap:.2f} eV")
print("OK")
```

Output:

```
saturated velocity: 10.0 x 1e6 cm/s
energy relaxation time: 0.30 ps
length scale L_E: 30.0 nm = 3.0e-06 cm
low-field mobility: 300 cm2/Vs
field: 0.10 MV/cm
reduced field e: 3.000; r: 6.083
energy unit q v_s^2 tau/mu0: 0.100 eV
steady velocity: 8.47 x 1e6 cm/s
mean excess energy at exit, L=L_E: 0.202 eV
steady excess energy: 0.254 eV
L (nm), exit v (1e6 cm/s), exit v/steady, transit (ps), gain:
  15, 13.13, 1.550, 0.084, 2.103
  30, 9.95, 1.174, 0.219, 1.618
  60, 8.65, 1.022, 0.550, 1.288
  120, 8.47, 1.000, 1.254, 1.129
  240, 8.47, 1.000, 2.671, 1.061
steady-drift transit time, L=L_E: 0.354 ps
decay length, formula: 14.80 nm
decay length, integrated: 14.79 nm
time saved, long channel: 0.162 ps
length for 10% exit excess: 37.8 nm
length for transit gain 1.5: 36.8 nm
length for transit gain 1.1: 151.2 nm
high-field limit at L_E, exit v/v_s: 1.313
high-field limit at L_E, t/tau: 0.434
Neglected effects at L=L_E (exit v/steady, transit gain):
  main model: 1.174, 1.618
  inertia from rest: 1.185, 1.510
  inertia from injection speed: 1.183, 1.632
  inertia from rest, transverse mass: 1.181, 1.536
  inertia from rest, nonparabolic: 1.189, 1.491
  enthalpy flow without pressure: 1.431, 1.967
  rising field: 1.529, 1.792
  degeneracy: 1.163, 1.575
  400 K: 1.111, 1.442
stretched length 5/3 L_E: 50.0 nm
L_E at 400 K, tau unchanged: 27.2 nm
conductivity mass: 0.258 m0; transverse: 0.19 m0
low-field momentum relaxation time: 0.0441 ps
peak v/steady with inertia, from rest: 2.112
peak v/steady, tau_m = 100 tau: 1.0000
entry velocity without inertia: 30.0 x 1e6 cm/s
drift energy this would need: 0.066 eV
thermal injection velocity, nondegenerate: 12.3 x 1e6 cm/s
nonparabolic mass factor at exit: 1.20
sheet density: 5.0e+12 cm^-2
mean in-plane energy: 0.0348 eV; kT: 0.0259 eV
log10 tunnelling exponential factor, 0.3 eV: -32
voltage drop over L_E: 0.30 V; gap: 1.12 eV
OK
```
